# Why Fine Grains Favour External Chromia: Boundary Diffusion in Wagner's Criterion: a program that tests the result

```python
"""
Result under test: the critical solute fraction for external oxidation is
    N_crit = f_crit*sqrt(pi)*u*exp(u^2)*erfc(u),  u = gamma*sqrt(D_O/D_B),
    sqrt(pi)*gamma*exp(gamma^2)*erf(gamma) = N_O/(nu*f_crit),
which tends to sqrt(pi*f_crit*N_O*D_O/(2*nu*D_B)) for small gamma and u.
Grain boundaries, once mixed with the grains, give the section average
    D_B = D_l + (2*delta/d)*(D_gb-D_l).
N_crit is then where the section-averaged oxide amount reaches f_crit. The
oxide gathers near the boundaries, so a continuous layer need not form there.
N_O: surface oxygen fraction; nu: oxygen atoms per solute atom in the oxide;
f_crit: critical oxide amount per alloy molar volume; gamma: front constant;
D_O, D_B: oxygen and solute diffusivities; D_l, D_gb: lattice and boundary
solute diffusivities; delta: boundary width; d: period of square columns.
Material parameters are round model values in the rough regime of Ni-Cr.
"""
import numpy as np
from scipy.constants import k as boltzmann, e as charge
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import erf, erfcx

NU = 1.5
KB = boltzmann / charge
NM_TO_CM = 1e-7


def front_constant(oxygen, f_crit):
    def balance(g):
        return np.sqrt(np.pi)*g*np.exp(g*g)*erf(g) - oxygen/(NU*f_crit)
    return brentq(balance, 1e-9, 3.0, xtol=1e-14)


def critical_fraction(oxygen, d_oxygen, d_solute, f_crit):
    u = front_constant(oxygen, f_crit)*np.sqrt(d_oxygen/d_solute)
    return f_crit*np.sqrt(np.pi)*u*erfcx(u), u


def limiting_fraction(oxygen, d_oxygen, d_solute, f_crit):
    return np.sqrt(np.pi*f_crit*oxygen*d_oxygen/(2*NU*d_solute))


def boundary_average(d_lattice, d_boundary, width, period):
    return d_lattice + 2*width/period*(d_boundary-d_lattice)


def simulate_oxidation(solute, oxygen, d_oxygen, d_solute):
    """Evolve w = oxygen - NU*solute to time 1; reaction leaves w unchanged.

    Dissolved oxygen and solute never coexist, so the sign of w tells which
    is present. The solute balance then gives the immobile precipitate.
    """
    dx = 0.005
    x = np.arange(0.0, 2.6 + dx/2, dx)
    steps = int(np.ceil(d_oxygen/(0.4*dx*dx)))
    rate = 1.0/(steps*dx*dx)
    w = np.full(x.size, -NU*solute)
    w[0] = oxygen
    negative_sum = np.zeros_like(w)
    for _ in range(steps):
        positive = np.maximum(w, 0.0)
        negative_sum += w - positive
        beta = d_solute*w + (d_oxygen-d_solute)*positive
        w[1:-1] += rate*(beta[2:] - 2*beta[1:-1] + beta[:-2])
    solute_sum = -negative_sum/NU
    total = np.full(x.size, solute)
    total[1:-1] += rate*d_solute*(solute_sum[2:] - 2*solute_sum[1:-1]
                                  + solute_sum[:-2])
    precipitate = total - np.maximum(-w/NU, 0.0)
    front = (np.count_nonzero(w > 0) - 0.5)*dx
    inside = (x > 0.3*front) & (x < 0.85*front)
    return front, precipitate[inside].mean()


def apparent_ratio(d_lattice, d_boundary, width, period, time):
    """Slowest decay rate of an axial mode, over its fully mixed value.

    A quarter of the square column section is resolved, with mirror edges.
    The axial wavenumber is set by D_eff*k^2*time = 1.
    """
    cells = 20
    h = np.r_[width/2, np.full(cells, (period-width)/(2*cells))]
    n = h.size
    area = np.outer(h, h)
    local_d = np.full((n, n), d_lattice)
    local_d[0, :] = d_boundary
    local_d[:, 0] = d_boundary
    d_eff = boundary_average(d_lattice, d_boundary, width, period)
    k_squared = 1.0/(d_eff*time)
    index = np.arange(n*n).reshape(n, n)
    matrix = np.diag((k_squared*local_d*area).ravel())
    for i in range(n):
        for j in range(n):
            for ii, jj, side, h1, h2 in (
                    (i+1, j, h[j], h[i], h[min(i+1, n-1)]),
                    (i, j+1, h[i], h[j], h[min(j+1, n-1)])):
                if ii < n and jj < n:
                    g = side/(h1/(2*local_d[i, j]) + h2/(2*local_d[ii, jj]))
                    a, b = index[i, j], index[ii, jj]
                    matrix[a, a] += g
                    matrix[b, b] += g
                    matrix[a, b] -= g
                    matrix[b, a] -= g
    root_area = np.sqrt(area.ravel())
    matrix /= np.outer(root_area, root_area)
    slowest = eigh(matrix, eigvals_only=True, subset_by_index=[0, 0])[0]
    return slowest*time


# Model inputs
temperature = 1173.0
g_crit, volume_ratio = 0.30, 2.2
f_crit = g_crit/volume_ratio
oxygen = 3e-5
width = 0.5
duration = 3.6e5
alloy = 0.03
pre_l, act_l = 1.0, 2.8
pre_gb, act_gb = 1.0, 1.8
pre_o, act_o = 0.05, 1.7


def arrhenius(prefactor, activation, kelvin):
    return prefactor*np.exp(-activation/(KB*kelvin))


D_l = arrhenius(pre_l, act_l, temperature)
D_gb = arrhenius(pre_gb, act_gb, temperature)
D_O = arrhenius(pre_o, act_o, temperature)


def grain_result(period):
    d_eff = boundary_average(D_l, D_gb, width, period)
    return critical_fraction(oxygen, D_O, d_eff, f_crit)[0]


# Direct reaction-diffusion simulation at the predicted transition.
# Four percent allows for the finite grid and the unfinished front cell.
simulation_rows = []
test_oxygen = 0.009
for test_d in (0.05, 0.20):
    predicted, _ = critical_fraction(test_oxygen, 1.0, test_d, f_crit)
    front, amount = simulate_oxidation(predicted, test_oxygen, 1.0, test_d)
    expected_front = 2*front_constant(test_oxygen, f_crit)
    assert abs(front/expected_front - 1) < 0.04, (front, expected_front)
    assert abs(amount/f_crit - 1) < 0.04, (amount, f_crit)
    simulation_rows.append((test_d, predicted, front, expected_front, amount))

# Limiting law and its exponent, against the full transcendental solution.
fast_d = 1e4*D_l
full_fast = critical_fraction(oxygen, D_O, fast_d, f_crit)[0]
limit_fast = limiting_fraction(oxygen, D_O, fast_d, f_crit)
assert abs(full_fast/limit_fast - 1) < 0.01


def diffusivity_exponent(d_solute):
    step = 0.01
    high = critical_fraction(oxygen, D_O, d_solute*np.exp(step), f_crit)[0]
    low = critical_fraction(oxygen, D_O, d_solute*np.exp(-step), f_crit)[0]
    return np.log(high/low)/(2*step)


assert abs(diffusivity_exponent(fast_d) + 0.5) < 0.01
slow_limit = critical_fraction(oxygen, D_O, 1e-4*D_l, f_crit)[0]
assert abs(slow_limit/f_crit - 1) < 0.01
fine_exponent = np.log(grain_result(20.0)/grain_result(10.0))/np.log(2.0)
assert abs(fine_exponent - 0.5) < 0.02

# Cross-section diagonalization: mixed grains obey the average, unmixed do not.
mix_time = (1000*NM_TO_CM)**2/D_l


def mixing(period, time):
    return apparent_ratio(D_l, D_gb, width*NM_TO_CM, period*NM_TO_CM, time)


mixed = mixing(1000.0, 100*mix_time)
unmixed = mixing(1000.0, 0.01*mix_time)
assert abs(mixed - 1) < 0.005, mixed
assert unmixed < 0.5, unmixed

# Worked example
gamma = front_constant(oxygen, f_crit)
lattice_N, lattice_u = critical_fraction(oxygen, D_O, D_l, f_crit)
crossover = 2*width*(D_gb/D_l - 1)
period_crit = brentq(lambda p: grain_result(p) - alloy, 10.0, 1e5)
fine_D = boundary_average(D_l, D_gb, width, 1000.0)
fine_N = grain_result(1000.0)
assert fine_N < alloy < lattice_N

print(f"Temperature {temperature:.0f} K; oxide ratio nu {NU:.1f}")
print(f"Critical volume fraction {g_crit:.2f}; V_ox/V_m {volume_ratio:.1f}")
print(f"Critical oxide amount f_crit {f_crit:.4f}")
print(f"Surface oxygen fraction {oxygen:.1e}; alloy Cr fraction {alloy:.3f}")
print(f"Boundary width {width:.1f} nm; exposure {duration:.2e} s")
print(f"Cr lattice: prefactor {pre_l:.2f} cm2/s, energy {act_l:.1f} eV")
print(f"Cr boundary: prefactor {pre_gb:.2f} cm2/s, energy {act_gb:.1f} eV")
print(f"O lattice: prefactor {pre_o:.2f} cm2/s, energy {act_o:.1f} eV")
print(f"D_l {D_l:.3e}, D_gb {D_gb:.3e}, D_O {D_O:.3e} cm2/s")
print(f"D_gb/D_l {D_gb/D_l:.3e}; crossover period {crossover:.0f} nm")
print(f"Front constant gamma {gamma:.5f}")
print(f"No boundaries: u {lattice_u:.4f}, N_crit {lattice_N:.4f}")
lattice_limit = limiting_fraction(oxygen, D_O, D_l, f_crit)
print(f"No boundaries: square-root-law N_crit {lattice_limit:.4f}")
print("period nm | D_eff cm2/s | D_eff/D_l | u | N full | N limit | exponent")
for period in (100000.0, 10000.0, 3000.0, 1000.0):
    d_eff = boundary_average(D_l, D_gb, width, period)
    full, u = critical_fraction(oxygen, D_O, d_eff, f_crit)
    limit = limiting_fraction(oxygen, D_O, d_eff, f_crit)
    print(f"{period:.0f} | {d_eff:.3e} | {d_eff/D_l:.3f} | {u:.4f} | "
          f"{full:.4f} | {limit:.4f} | {diffusivity_exponent(d_eff):.3f}")
print(f"Full N_crit ratio, 1000 nm/no boundaries {fine_N/lattice_N:.3f}")
print(f"Square-root-law ratio {np.sqrt(D_l/fine_D):.3f}")
print(f"Crossover grain period for the alloy {period_crit:.0f} nm")
depth = 2*gamma*np.sqrt(D_O*duration)/NM_TO_CM
print(f"Front depth at the transition after exposure {depth:.0f} nm")
print(f"Lattice mixing length {np.sqrt(D_l*duration)/NM_TO_CM:.0f} nm")
print(f"Cr diffusion length, 1000 nm {np.sqrt(fine_D*duration)/NM_TO_CM:.0f} nm")
print(f"Upper estimate of mixing time d^2/D_l, 1000 nm {mix_time:.3e} s")
crit_time = (period_crit*NM_TO_CM)**2/D_l
print(f"Upper estimate of mixing time d^2/D_l at alloy crossover {crit_time:.3e} s")
for period in (1000.0, 3000.0, 10000.0):
    print(f"Apparent/averaged D after exposure, {period:.0f} nm "
          f"{mixing(period, duration):.4f}")
print(f"Same ratio, 1000 nm, time 100 d^2/D_l {mixed:.5f}")
print(f"Same ratio, 1000 nm, time 0.01 d^2/D_l {unmixed:.4f}")

print("Neglected effects, N_crit at 1000 nm unless stated:")
oxygen_boost = 100.0
D_O_eff = boundary_average(D_O, oxygen_boost*D_O, width, 1000.0)
value = critical_fraction(oxygen, D_O_eff, fine_D, f_crit)[0]
print(f"O boundary/lattice D ratio {oxygen_boost:.0f}: {value:.4f}")
segregation = 3.0
D_seg = boundary_average(D_l, segregation*D_gb, width, 1000.0)
value = critical_fraction(oxygen, D_O, D_seg, f_crit)[0]
print(f"Boundary Cr enrichment {segregation:.0f}: about {value:.4f}")
for other_g in (0.2, 0.4):
    value = critical_fraction(oxygen, D_O, fine_D, other_g/volume_ratio)[0]
    print(f"Critical volume fraction {other_g:.1f}: {value:.4f}")
value = critical_fraction(oxygen, (1-g_crit)*D_O, fine_D, f_crit)[0]
print(f"O diffusivity multiplied by {1-g_crit:.2f}: {value:.4f}")
cold = 1073.0
cold_l = arrhenius(pre_l, act_l, cold)
cold_eff = boundary_average(cold_l, arrhenius(pre_gb, act_gb, cold),
                            width, 1000.0)
cold_o = arrhenius(pre_o, act_o, cold)
cold_N = [critical_fraction(oxygen, cold_o, value, f_crit)[0]
          for value in (cold_l, cold_eff)]
print(f"At {cold:.0f} K, same surface O: no boundaries {cold_N[0]:.4f}, "
      f"1000 nm {cold_N[1]:.4f}")
cold_mix = (1000*NM_TO_CM)**2/cold_l
print(f"At {cold:.0f} K, upper estimate of mixing time for 1000 nm {cold_mix:.3e} s")
rich_N = [critical_fraction(10*oxygen, D_O, value, f_crit)[0]
          for value in (D_l, fine_D)]
print(f"Surface O {10*oxygen:.1e}: no boundaries {rich_N[0]:.4f}, "
      f"1000 nm {rich_N[1]:.4f}")
print(f"Simulation tests: D_O = 1, time = 1, surface O {test_oxygen:.3f}")
for test_d, predicted, front, expected_front, amount in simulation_rows:
    print(f"D_B {test_d:.2f}: N {predicted:.4f}, front {front:.4f} "
          f"(formula {expected_front:.4f}), oxide {amount:.4f}")
print(f"Fine-grain exponent of N_crit in d, 10-20 nm {fine_exponent:.3f}")
print("success")
```

It prints:

```
Temperature 1173 K; oxide ratio nu 1.5
Critical volume fraction 0.30; V_ox/V_m 2.2
Critical oxide amount f_crit 0.1364
Surface oxygen fraction 3.0e-05; alloy Cr fraction 0.030
Boundary width 0.5 nm; exposure 3.60e+05 s
Cr lattice: prefactor 1.00 cm2/s, energy 2.8 eV
Cr boundary: prefactor 1.00 cm2/s, energy 1.8 eV
O lattice: prefactor 0.05 cm2/s, energy 1.7 eV
D_l 9.329e-13, D_gb 1.846e-08, D_O 2.483e-09 cm2/s
D_gb/D_l 1.979e+04; crossover period 19791 nm
Front constant gamma 0.00856
No boundaries: u 0.4418, N_crit 0.0691
No boundaries: square-root-law N_crit 0.1068
period nm | D_eff cm2/s | D_eff/D_l | u | N full | N limit | exponent
100000 | 1.118e-12 | 1.198 | 0.4036 | 0.0652 | 0.0976 | -0.322
10000 | 2.779e-12 | 2.979 | 0.2559 | 0.0474 | 0.0619 | -0.377
3000 | 7.087e-12 | 7.597 | 0.1603 | 0.0326 | 0.0387 | -0.418
1000 | 1.940e-11 | 20.791 | 0.0969 | 0.0211 | 0.0234 | -0.449
Full N_crit ratio, 1000 nm/no boundaries 0.305
Square-root-law ratio 0.219
Crossover grain period for the alloy 2395 nm
Front depth at the transition after exposure 5120 nm
Lattice mixing length 5795 nm
Cr diffusion length, 1000 nm 26424 nm
Upper estimate of mixing time d^2/D_l, 1000 nm 1.072e+04 s
Upper estimate of mixing time d^2/D_l at alloy crossover 6.147e+04 s
Apparent/averaged D after exposure, 1000 nm 0.9988
Apparent/averaged D after exposure, 3000 nm 0.9928
Apparent/averaged D after exposure, 10000 nm 0.9544
Same ratio, 1000 nm, time 100 d^2/D_l 0.99955
Same ratio, 1000 nm, time 0.01 d^2/D_l 0.2199
Neglected effects, N_crit at 1000 nm unless stated:
O boundary/lattice D ratio 100: 0.0220
Boundary Cr enrichment 3: about 0.0129
Critical volume fraction 0.2: 0.0168
Critical volume fraction 0.4: 0.0247
O diffusivity multiplied by 0.70: 0.0179
At 1073 K, same surface O: no boundaries 0.0910, 1000 nm 0.0222
At 1073 K, upper estimate of mixing time for 1000 nm 1.417e+05 s
Surface O 3.0e-04: no boundaries 0.1146, 1000 nm 0.0541
Simulation tests: D_O = 1, time = 1, surface O 0.009
D_B 0.05: N 0.0864, front 0.2925 (formula 0.2945), oxide 0.1364
D_B 0.20: N 0.0569, front 0.2925 (formula 0.2945), oxide 0.1364
Fine-grain exponent of N_crit in d, 10-20 nm 0.493
success
```
